# When solute stress enhances diffusion through a thin elastic plate: a numerical check

```python
"""Stress-affected diffusion of a dilute solute across a thin elastic plate.

Result under test: with k = 2 E Omega^2 / (9 (1-nu) R T), the flux is
    J = -(D/h) [ (1 + k c) dc/dx - k c g ],   x = z/h in [0, 1],
where g = integral of 6x(1-x) dc/dx for a plate free to bend and the g term
is absent for a plate held flat. Thus D_eff = D (1 + k c) without curvature,
whereas a freely bending plate in steady permeation has no enhancement.

E Young modulus, nu Poisson ratio, Omega partial molar volume of solute,
c concentration, D diffusivity, h thickness, R gas constant, T temperature.
The reference side assumes thin-plate kinematics: the in-plane strain is
uniform, plus a part linear in depth if the plate can bend. Within that form
it minimizes the elastic energy numerically and differentiates it to get the
chemical potential. It never uses k, but it does not test the kinematics.
Scaled flux means J h / D (mol/m^3); scaled time means t D / h^2.
"""
import numpy as np
from scipy.constants import R
from scipy.integrate import quad, solve_ivp
from scipy.optimize import fsolve

E, nu, Omega, T = 200e9, 0.3, 6e-6, 1000.0
D, h, width = 1e-14, 10e-6, 100e-6
c_in, c_out = 1000.0, 200.0
k = 2 * E * Omega**2 / (9 * (1 - nu) * R * T)

intervals = 100
x = np.linspace(0, 1, intervals + 1)
dx = x[1] - x[0]
x_mid = (x[1:] + x[:-1]) / 2
nodes = len(x)
weights = np.full(nodes, 2.0)          # Simpson quadrature
weights[1::2] = 4.0
weights[[0, -1]] = 1.0
weights *= dx / 3


def elastic_operators(can_bend):
    """Matrices giving elastic mu/(RT), stresses and plate strains from c."""
    lame = E * nu / ((1 + nu) * (1 - 2 * nu))
    shear = E / (2 * (1 + nu))
    hooke = lame * np.ones((3, 3)) + 2 * shear * np.eye(3)
    stiffness = np.kron(np.diag(weights), hooke)
    in_plane = np.array([[1.0], [1.0], [0.0]])
    columns = [np.kron(np.ones((nodes, 1)), in_plane)]
    if can_bend:
        columns.append(np.kron((x - 0.5)[:, None], in_plane))
    columns.append(np.kron(np.eye(nodes), np.array([[0.0], [0.0], [1.0]])))
    total_strain = np.hstack(columns)
    swelling = np.kron(np.eye(nodes), np.full((3, 1), Omega / 3))
    relaxed = np.linalg.solve(total_strain.T @ stiffness @ total_strain,
                              total_strain.T @ stiffness @ swelling)
    elastic_strain = total_strain @ relaxed - swelling
    hessian = elastic_strain.T @ stiffness @ elastic_strain
    potential = hessian / weights[:, None] / (R * T)
    stress = np.kron(np.eye(nodes), hooke) @ elastic_strain
    return potential, stress, relaxed


mu_free, stress_free, relaxed_free = elastic_operators(True)
mu_flat, stress_flat, _ = elastic_operators(False)


def energy_flux(c, potential):
    """Scaled flux from mobility D c/(RT) and the gradient of mu."""
    c_mid = (c[1:] + c[:-1]) / 2
    return -(np.diff(c) + c_mid * np.diff(potential @ c)) / dx


# Symmetric profile: free plate, local enhancement factor and stresses
c_sym = c_out + (c_in - c_out) * (1 - 2 * x)**2
c_sym_mid = c_out + (c_in - c_out) * (1 - 2 * x_mid)**2
slope_sym = -4 * (c_in - c_out) * (1 - 2 * x_mid)
local_law = -(1 + k * c_sym_mid) * slope_sym
error_local = np.max(np.abs(energy_flux(c_sym, mu_free) - local_law))
error_local /= np.max(np.abs(local_law))
assert error_local < 1e-4              # midpoint averaging error is O(dx^2)
stress_sym = (stress_free @ c_sym).reshape(nodes, 3)
mean_sym = c_out + (c_in - c_out) / 3
biaxial = -E / (1 - nu) * Omega / 3 * (c_sym - mean_sym)
scale = np.max(np.abs(biaxial))
assert np.max(np.abs(stress_sym[:, 0] - biaxial)) < 1e-6 * scale
assert np.max(np.abs(stress_sym[:, 2])) < 1e-6 * scale
mu_from_stress = -Omega * stress_sym.mean(axis=1) / (R * T)
assert np.allclose(mu_free @ c_sym, mu_from_stress, rtol=1e-6, atol=1e-8)

# One-sided profile: non-local bending drift is required
c_one = c_out + (c_in - c_out) * (1 - x)**3
c_one_mid = c_out + (c_in - c_out) * (1 - x_mid)**3
slope_one = -3 * (c_in - c_out) * (1 - x_mid)**2
g_one = quad(lambda s: 6 * s * (1 - s) * -3 * (c_in - c_out)
             * (1 - s)**2, 0, 1)[0]
without_drift = -(1 + k * c_one_mid) * slope_one
with_drift = without_drift + k * c_one_mid * g_one
flux_one = energy_flux(c_one, mu_free)
assert np.max(np.abs(flux_one - with_drift)) < 1e-4 * np.max(with_drift)
assert np.max(np.abs(flux_one - without_drift)) > 0.02 * np.max(with_drift)
assert np.isclose(relaxed_free[1] @ c_one, Omega * g_one / 3, rtol=1e-5)


def evolve(flux_law, left, right, times):
    """Charge a plate initially at c_out, with fixed surface concentrations."""
    def full(inner):
        return np.concatenate(([left], inner, [right]))

    def rate(_, inner):
        return -np.diff(flux_law(full(inner))) / dx

    run = solve_ivp(rate, (0, times[-1]), np.full(nodes - 2, c_out),
                    method="BDF", t_eval=times, rtol=1e-7, atol=1e-6)
    assert run.success
    return [full(column) for column in run.y.T]


# One-sided charging followed to steady permeation
times = [0.003, 0.03, 0.3, 3.0]
free_run = evolve(lambda c: energy_flux(c, mu_free), c_in, c_out, times)
flat_run = evolve(lambda c: energy_flux(c, mu_flat), c_in, c_out, times)
entry_ratio = [energy_flux(a, mu_free)[0] / energy_flux(b, mu_flat)[0]
               for a, b in zip(free_run, flat_run)]
fick = c_in - c_out
free_gain = energy_flux(free_run[-1], mu_free).mean() / fick
flat_gain = energy_flux(flat_run[-1], mu_flat).mean() / fick
flat_formula = 1 + k * (c_in + c_out) / 2
assert abs(free_gain - 1) < 1e-4       # time-integration error
assert abs(flat_gain - flat_formula) < 1e-4
assert np.max(np.abs(free_run[-1] - (c_in - fick * x))) < 1e-2
assert entry_ratio[0] > 0.98 and entry_ratio[-1] < 0.9
stress_steady = (stress_flat @ flat_run[-1]).reshape(nodes, 3)[:, 0]
residual_free = np.max(np.abs(stress_free @ free_run[-1]))
assert residual_free < 1e-4 * np.max(np.abs(stress_steady))
radius = h / abs(relaxed_free[1] @ free_run[-1])
assert np.isclose(radius, 3 * h / (Omega * fick), rtol=1e-4)
bow = width**2 / (8 * radius)
assert bow < 0.1 * h

# Two-sided charging of a free plate against the local diffusion law
def local_flux(c):
    return -(1 + k * (c[1:] + c[:-1]) / 2) * np.diff(c) / dx


t_sym = [0.05]
sym_energy = evolve(lambda c: energy_flux(c, mu_free), c_in, c_in, t_sym)[0]
sym_local = evolve(local_flux, c_in, c_in, t_sym)[0]
sym_fick = evolve(lambda c: -np.diff(c) / dx, c_in, c_in, t_sym)[0]
assert np.max(np.abs(sym_energy - sym_local)) < 0.05
uptake_energy = (weights @ sym_energy - c_out) / fick
uptake_fick = (weights @ sym_fick - c_out) / fick
assert uptake_energy > uptake_fick


# Flat plate between reservoirs of fixed chemical potential
def reservoir_solution(kk):
    """Surface concentrations and flux gain from the closed steady profile."""
    def mean_c(c1, c2):
        middle = (c1 + c2) / 2
        second = (c1**2 + c1 * c2 + c2**2) / 3
        return (middle + kk * second) / (1 + kk * middle)

    def mismatch(c):
        average = mean_c(*c)
        return [np.log(c[0] / c_in) + kk * (c[0] - average),
                np.log(c[1] / c_out) + kk * (c[1] - average)]

    c1, c2 = fsolve(mismatch, [c_in, c_out], xtol=1e-13)
    assert np.max(np.abs(mismatch([c1, c2]))) < 1e-11
    return c1, c2, (c1 - c2) * (1 + kk * (c1 + c2) / 2) / fick


def reservoir_residual(c):
    mu = np.log(c) + mu_flat @ c
    ends = [1000 * (mu[0] - np.log(c_in)), 1000 * (mu[-1] - np.log(c_out))]
    return np.concatenate(([ends[0]], np.diff(energy_flux(c, mu_flat)) * dx,
                           [ends[1]]))


surface_in, surface_out, reservoir_gain = reservoir_solution(k)
c_res, _, status, message = fsolve(reservoir_residual, flat_run[-1],
                                   full_output=True, xtol=1e-11)
assert np.max(np.abs(reservoir_residual(c_res))) < 1e-5, message
numeric_gain = energy_flux(c_res, mu_flat).mean() / fick
assert abs(numeric_gain - reservoir_gain) < 1e-5
small_k = k / 30
small_excess = reservoir_solution(small_k)[2] - 1
assert np.isclose(small_excess, -(small_k * fick)**2 / 24, rtol=0.05)
series_gain = 1 - (k * fick)**2 / 24

print(f"Young modulus E: {E / 1e9:.0f} GPa")
print(f"Poisson ratio nu: {nu:.1f}")
print(f"partial molar volume Omega: {Omega * 1e6:.1f} cm^3/mol")
print(f"temperature T: {T:.0f} K")
print(f"diffusivity D: {D:.1e} m^2/s")
print(f"thickness h: {h * 1e6:.0f} micrometre")
print(f"plate width: {width * 1e6:.0f} micrometre")
print(f"inlet, outlet concentration: {c_in:.0f}, {c_out:.0f} mol/m^3")
print(f"diffusion time h^2/D: {h**2 / D:.0f} s")
print(f"coefficient k: {k:.4e} m^3/mol")
print(f"local factor 1+kc at inlet concentration: {1 + k * c_in:.4f}")
print(f"local factor 1+kc at outlet concentration: {1 + k * c_out:.4f}")
print(f"largest relative error of local flux law: {error_local:.1e}")
print(f"slope g of cubic one-sided test profile: {g_one:.1f} mol/m^3")
print("Steady permeation")
print(f"Fick flux D(c1-c2)/h: {D * fick / h:.4e} mol/(m^2 s)")
print(f"free plate, numerical flux / Fick flux: {free_gain:.5f}")
print(f"flat plate, numerical flux / Fick flux: {flat_gain:.5f}")
print(f"flat plate, formula flux / Fick flux: {flat_formula:.5f}")
print(f"flat plate flux: {flat_gain * D * fick / h:.4e} mol/(m^2 s)")
print(f"flat plate, stress at inlet face: {stress_steady[0] / 1e6:.1f} MPa")
print(f"flat plate, stress at outlet face: {stress_steady[-1] / 1e6:.1f} MPa")
print(f"free plate, radius of curvature: {radius * 1e3:.3f} mm")
print(f"free plate, bow across width: {bow * 1e6:.3f} micrometre")
print("Flat plate, fixed reservoir chemical potentials")
print(f"surface concentration at inlet: {surface_in:.1f} mol/m^3")
print(f"surface concentration at outlet: {surface_out:.1f} mol/m^3")
print(f"flux / Fick flux, closed solution: {reservoir_gain:.5f}")
print(f"flux / Fick flux, energy-based solution: {numeric_gain:.5f}")
print(f"flux / Fick flux, second-order series: {series_gain:.5f}")
print("One-sided charging, entry flux free plate / flat plate")
for time, ratio in zip(times, entry_ratio):
    print(f"at t = {time * h**2 / D:.0f} s: {ratio:.4f}")
print(f"Two-sided charging of free plate, t = {t_sym[0] * h**2 / D:.0f} s")
print(f"fractional uptake with stress: {uptake_energy:.4f}")
print(f"fractional uptake without stress: {uptake_fick:.4f}")
print("all tests passed")
```

It prints:

```
Young modulus E: 200 GPa
Poisson ratio nu: 0.3
partial molar volume Omega: 6.0 cm^3/mol
temperature T: 1000 K
diffusivity D: 1.0e-14 m^2/s
thickness h: 10 micrometre
plate width: 100 micrometre
inlet, outlet concentration: 1000, 200 mol/m^3
diffusion time h^2/D: 10000 s
coefficient k: 2.7491e-04 m^3/mol
local factor 1+kc at inlet concentration: 1.2749
local factor 1+kc at outlet concentration: 1.0550
largest relative error of local flux law: 1.7e-05
slope g of cubic one-sided test profile: -720.0 mol/m^3
Steady permeation
Fick flux D(c1-c2)/h: 8.0000e-07 mol/(m^2 s)
free plate, numerical flux / Fick flux: 1.00000
flat plate, numerical flux / Fick flux: 1.16494
flat plate, formula flux / Fick flux: 1.16494
flat plate flux: 9.3196e-07 mol/(m^2 s)
flat plate, stress at inlet face: -221.4 MPa
flat plate, stress at outlet face: 235.8 MPa
free plate, radius of curvature: 6.250 mm
free plate, bow across width: 0.200 micrometre
Flat plate, fixed reservoir chemical potentials
surface concentration at inlet: 911.7 mol/m^3
surface concentration at outlet: 220.5 mol/m^3
flux / Fick flux, closed solution: 0.99850
flux / Fick flux, energy-based solution: 0.99850
flux / Fick flux, second-order series: 0.99798
One-sided charging, entry flux free plate / flat plate
at t = 30 s: 0.9941
at t = 300 s: 0.9575
at t = 3000 s: 0.8675
at t = 30000 s: 0.8584
Two-sided charging of free plate, t = 500 s
fractional uptake with stress: 0.5505
fractional uptake without stress: 0.5041
all tests passed
```
